# When Molten Solder Fills a Textured Pad Ahead of the Drop: a numerical check

```python
"""Invasion of a textured pad by molten solder ahead of the drop.

Result under test: filling the texture up to dry pillar tops lowers the
surface energy when cos(theta) > (1 - f)/(r - f).
theta: Young angle; f: dry-top area / projected area; r: true solid area /
projected area; gamma: liquid surface tension. Pillars are cylinders of
diameter d, pitch p, height h on a square lattice. Lengths are in micrometres
and energies are divided by gamma unless a name says otherwise.
"""
import numpy as np
from scipy.constants import g as gravity
from scipy.optimize import brentq, minimize, minimize_scalar


def texture(d, p, h):
    """Top fraction f and roughness r of cylindrical pillars."""
    return np.pi * d**2 / (4 * p**2), 1 + np.pi * d * h / p**2


def critical_cos(f, r):
    return (1 - f) / (r - f)


def angle_deg(cosine):
    return np.degrees(np.arccos(cosine))


def polygon_pillar(d, sides=4000):
    """Top area and perimeter of a pillar from explicit vertices."""
    t = 2 * np.pi * np.arange(sides) / sides
    x, y = d / 2 * np.cos(t), d / 2 * np.sin(t)
    xn, yn = np.roll(x, -1), np.roll(y, -1)
    return 0.5 * np.sum(x * yn - xn * y), np.sum(np.hypot(xn - x, yn - y))


def cell_energy(d, p, h, level, cos_t, flooded=False, sides=4000):
    """Energy of one wetted cell minus the dry cell, per projected area."""
    top, perimeter = polygon_pillar(d, sides)
    floor = p**2 - top
    solid_vapour = 3.0                      # arbitrary; must cancel
    solid_liquid = solid_vapour - cos_t     # Young's relation
    all_solid = top + floor + perimeter * h
    if flooded:
        wet, liquid_surface = all_solid, p**2
    else:
        wet, liquid_surface = floor + perimeter * level, floor
    energy = (solid_liquid * wet + solid_vapour * (all_solid - wet)
              + liquid_surface)
    return (energy - solid_vapour * all_solid) / p**2


def cap_height(a, volume):
    """Height of a spherical cap of base radius a and given volume."""
    return 2 * a * np.sinh(np.arcsinh(3 * volume / (np.pi * a**3)) / 3)


# Inputs: rough solder values and chosen texture
gamma, density, theta = 0.5, 7300.0, 35.0   # N/m, kg/m3, degrees
d, p, h, h_low = 10.0, 20.0, 10.0, 2.0
ball, pad = 500.0, 1500.0
cos_t = np.cos(np.radians(theta))
f, r = texture(d, p, h)
f_low, r_low = texture(d, p, h_low)
cc, cc_low = critical_cos(f, r), critical_cos(f_low, r_low)

# Threshold from explicit interface energies, for several textures
for dd, pp, hh in [(d, p, h), (d, p, h_low), (6, 25, 18), (15, 20, 5)]:
    root = brentq(lambda c: cell_energy(dd, pp, hh, hh, c), 0.001, 1.0)
    assert abs(root - critical_cos(*texture(dd, pp, hh))) < 2e-6
root_fine = brentq(lambda c: cell_energy(d, p, h, h, c), 0.001, 1.0)
root_coarse = brentq(
    lambda c: cell_energy(d, p, h, h, c, sides=1000), 0.001, 1.0)
mesh_shift = abs(root_fine - root_coarse)

# Driving energy, preferred filling level, and cost of flooding the tops
drive = (1 - f) - (r - f) * cos_t
drive_low = (1 - f_low) - (r_low - f_low) * cos_t
assert abs(cell_energy(d, p, h, h, cos_t) - drive) < 5e-6
assert abs(cell_energy(d, p, h_low, h_low, cos_t) - drive_low) < 5e-6
assert drive < 0 < drive_low
levels = np.linspace(0, h, 41)
level_energy = [cell_energy(d, p, h, z, cos_t) for z in levels]
assert np.argmin(level_energy) == len(levels) - 1
flood_cost = (cell_energy(d, p, h, h, cos_t, flooded=True)
              - cell_energy(d, p, h, h, cos_t))
assert abs(flood_cost - f * (1 - cos_t)) < 5e-6


def least_height(angle):
    return ((1 - f) * (1 / np.cos(np.radians(angle)) - 1)
            * p**2 / (np.pi * d))


for angle in (25.0, theta, 45.0):
    c = np.cos(np.radians(angle))
    numeric = brentq(lambda z: cell_energy(d, p, z, z, c), 0.01, 50)
    assert abs(numeric - least_height(angle)) < 1e-4


# Finite drop: cap and surrounding film share a fixed total volume
def drop_and_film(film_area, c, volume):
    """Minimum energy and cap radius of curvature at fixed film area."""
    def cap_volume(a):
        return volume - h * (1 - f) * (np.pi * a**2 + film_area)

    def energy(a):
        z = cap_height(a, cap_volume(a))
        return (np.pi * (a**2 + z**2) - r * c * np.pi * a**2
                + film_area * ((1 - f) - (r - f) * c))

    size = volume ** (1 / 3)
    best = minimize_scalar(energy, bounds=(0.7 * size, 3.0 * size),
                           method="bounded", options={"xatol": 1e-7 * size})
    assert best.success and 0.75 * size < best.x < 2.9 * size
    z = cap_height(best.x, cap_volume(best.x))
    return best.fun, (best.x**2 + z**2) / (2 * z)


def finite_drop_threshold(volume):
    step = 1e-3 * volume ** (2 / 3)

    def slope(c):
        return (drop_and_film(2 * step, c, volume)[0]
                - drop_and_film(0.0, c, volume)[0]) / (2 * step)

    c = brentq(slope, 0.9 * cc, 1.02 * cc, xtol=1e-11)
    return c, drop_and_film(step, c, volume)[1]


ball_volume = np.pi * ball**3 / 6
cos_ball, radius_ball = finite_drop_threshold(ball_volume)
cos_big, radius_big = finite_drop_threshold(1000 * ball_volume)
for c, radius in ((cos_ball, radius_ball), (cos_big, radius_big)):
    assert abs(c - cc * (1 - 2 * h / radius)) < 2e-6
assert 0 < cc - cos_big < 0.2 * (cc - cos_ball)

# Drop left on its own film after the whole pad texture has filled
film_volume = pad**2 * h * (1 - f)
left_volume = ball_volume - film_volume
assert left_volume > 0


def energy_on_film(a):
    z = cap_height(a, left_volume)
    removed = (1 - f) + f * cos_t
    return np.pi * (a**2 + z**2) - removed * np.pi * a**2


rest = minimize_scalar(energy_on_film, bounds=(100, 1500), method="bounded",
                       options={"xatol": 1e-6})
base_radius = rest.x
drop_height = cap_height(base_radius, left_volume)
apparent = angle_deg(1 - f + f * cos_t)
apparent_numeric = np.degrees(2 * np.arctan(drop_height / base_radius))
assert abs(apparent - apparent_numeric) < 1e-3
assert 2 * base_radius < pad

# Reach of a straight two-dimensional foot ahead of the last pillar row
reach = h / np.tan(np.radians(theta))
foot = minimize_scalar(lambda x: np.hypot(h, x) - cos_t * x,
                       bounds=(0, 100), method="bounded",
                       options={"xatol": 1e-8})
assert abs(foot.x - reach) < 1e-4
gap = p - d
step_angle = np.degrees(np.arctan(h / gap))
step_height = gap * np.tan(np.radians(theta))

# Bulge of the film at pillar edges under the pressure of the unspread ball
pressure_over_gamma = 4 / ball
sin_bulge = pressure_over_gamma * (1 - f) * p**2 / (np.pi * d)
bulge = np.degrees(np.arcsin(sin_bulge))
edges = np.linspace(d / 2, p / np.sqrt(np.pi), 41)  # ring of equal cell area
width = edges[1] - edges[0]
middle = 0.5 * (edges[1:] + edges[:-1])


def bulge_energy(s):
    height = width * (np.cumsum(s) - 0.5 * s)
    return np.sum(2 * np.pi * middle * width
                  * (np.sqrt(1 + s**2) - 1 - pressure_over_gamma * height))


slopes = minimize(bulge_energy, np.zeros(40), method="BFGS").x
edge_slope = 1.5 * slopes[0] - 0.5 * slopes[1]
bulge_numeric = np.degrees(np.arctan(edge_slope))
assert abs(bulge_numeric / bulge - 1) < 0.01
assert bulge < theta

# Sizes of other neglected effects
gravity_ratio = density * gravity * ball * h * 1e-12 / gamma
layer = 1.0                                  # rough compound thickness, um
f_layer, r_layer = texture(d + 2 * layer, p, h - layer)
theta_layer = angle_deg(critical_cos(f_layer, r_layer))
formation, molar_volume = 7e3, 1.1e-5        # rough J/mol, m3/mol of atoms
equal_layer_nm = gamma * molar_volume / formation * 1e9


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Surface tension (rough)", gamma, "N/m", 2)
show("Solder density (rough)", density, "kg/m3", 0)
show("Young angle (rough)", theta, "deg", 1)
show("cos of Young angle", cos_t, "", 4)
show("Pillar diameter", d, "um", 1)
show("Pillar pitch", p, "um", 1)
show("Pillar height, main texture", h, "um", 1)
show("Pillar height, shallow texture", h_low, "um", 1)
show("Ball diameter", ball, "um", 0)
show("Pad side", pad, "um", 0)
show("Dry-top fraction f", f, "", 4)
show("Roughness r, main", r, "", 4)
show("Roughness r, shallow", r_low, "", 4)
show("Critical cosine, main", cc, "", 4)
show("Critical angle, main", angle_deg(cc), "deg", 2)
show("Critical cosine, shallow", cc_low, "", 4)
show("Critical angle, shallow", angle_deg(cc_low), "deg", 2)
print(f"Critical cosine shift, 1000 to 4000 polygon sides: {mesh_shift:.1e}")
show("Energy change, main", 1e3 * gamma * drive, "mJ/m2", 1)
show("Energy change, shallow", 1e3 * gamma * drive_low, "mJ/m2", 1)
show("Cost of flooding tops", 1e3 * gamma * flood_cost, "mJ/m2", 1)
show("Least height at 25 deg", least_height(25), "um", 2)
show("Least height at 35 deg", least_height(theta), "um", 2)
show("Least height at 45 deg", least_height(45), "um", 2)
show("Finite-drop critical cosine, ball", cos_ball, "", 5)
show("Finite-drop critical angle, ball", angle_deg(cos_ball), "deg", 2)
show("Cap curvature radius at that threshold", radius_ball, "um", 0)
show("Critical cosine, 1000 times the volume", cos_big, "", 5)
show("Ball volume", ball_volume * 1e-9, "mm3", 4)
show("Solder in pad texture", film_volume * 1e-9, "mm3", 4)
show("Share of ball drained", 100 * film_volume / ball_volume, "%", 1)
show("Apparent angle on film, formula", apparent, "deg", 2)
show("Apparent angle on film, minimised", apparent_numeric, "deg", 2)
show("Base diameter of remaining drop", 2 * base_radius, "um", 0)
show("Height of remaining drop", drop_height, "um", 1)
show("Gap to next pillar row", gap, "um", 1)
show("Foot reach, main texture", reach, "um", 2)
show("Largest angle for foot to reach next row", step_angle, "deg", 1)
show("Least height for foot to reach next row", step_height, "um", 2)
show("Unspread-ball pressure", pressure_over_gamma * gamma * 1e6, "Pa", 0)
show("Unspread-ball pressure times height / gamma",
     pressure_over_gamma * h, "", 4)
show("Film bulge at pillar edge, formula", bulge, "deg", 2)
show("Film bulge at pillar edge, minimised", bulge_numeric, "deg", 2)
print(f"Gravity: density*g*ball diameter*height/gamma: {gravity_ratio:.1e}")
show("Compound layer thickness (rough)", layer, "um", 1)
show("Critical angle with compound layer", theta_layer, "deg", 2)
show("Compound formation energy size (rough)", formation / 1e3,
     "kJ/mol atoms", 0)
show("Compound molar volume (rough)", molar_volume * 1e6,
     "cm3/mol atoms", 0)
show("Compound thickness with energy equal to gamma", equal_layer_nm,
     "nm", 2)
print("OK")
```

It prints:

```
Surface tension (rough): 0.50 N/m
Solder density (rough): 7300 kg/m3
Young angle (rough): 35.0 deg
cos of Young angle: 0.8192
Pillar diameter: 10.0 um
Pillar pitch: 20.0 um
Pillar height, main texture: 10.0 um
Pillar height, shallow texture: 2.0 um
Ball diameter: 500 um
Pad side: 1500 um
Dry-top fraction f: 0.1963
Roughness r, main: 1.7854
Roughness r, shallow: 1.1571
Critical cosine, main: 0.5057
Critical angle, main: 59.62 deg
Critical cosine, shallow: 0.8365
Critical angle, shallow: 33.23 deg
Critical cosine shift, 1000 to 4000 polygon sides: 7.6e-07
Energy change, main: -249.0 mJ/m2
Energy change, shallow: 8.3 mJ/m2
Cost of flooding tops: 17.8 mJ/m2
Least height at 25 deg: 1.06 um
Least height at 35 deg: 2.26 um
Least height at 45 deg: 4.24 um
Finite-drop critical cosine, ball: 0.49766
Finite-drop critical angle, ball: 60.15 deg
Cap curvature radius at that threshold: 1252 um
Critical cosine, 1000 times the volume: 0.50497
Ball volume: 0.0654 mm3
Solder in pad texture: 0.0181 mm3
Share of ball drained: 27.6 %
Apparent angle on film, formula: 15.31 deg
Apparent angle on film, minimised: 15.31 deg
Base diameter of remaining drop: 1213 um
Height of remaining drop: 81.5 um
Gap to next pillar row: 10.0 um
Foot reach, main texture: 14.28 um
Largest angle for foot to reach next row: 45.0 deg
Least height for foot to reach next row: 7.00 um
Unspread-ball pressure: 4000 Pa
Unspread-ball pressure times height / gamma: 0.0800
Film bulge at pillar edge, formula: 4.70 deg
Film bulge at pillar edge, minimised: 4.69 deg
Gravity: density*g*ball diameter*height/gamma: 7.2e-04
Compound layer thickness (rough): 1.0 um
Critical angle with compound layer: 62.73 deg
Compound formation energy size (rough): 7 kJ/mol atoms
Compound molar volume (rough): 11 cm3/mol atoms
Compound thickness with energy equal to gamma: 0.79 nm
OK
```
